# Coupled Momentum Relaxation Times for Elastic Multisubband Scattering

## Definitions and conventions

Electrons of charge $-e$ move freely in the plane of a thin channel and are quantized across it. Subband $i$ has bottom $E_i$ and isotropic effective mass $m_i$. At energy $E$ it is open if $E>E_i$, and then

$$k_i=\frac{\sqrt{2m_i(E-E_i)}}{\hbar},\qquad v_i=\frac{\hbar k_i}{m_i},\qquad g_i=\frac{m_i}{2\pi\hbar^2}.$$

Here $g_i$ is the density of states per area and per spin; scattering is taken to conserve spin.

The scatterers are static, weak enough for the Born approximation, and statistically isotropic in the plane. Let $S_{ij}(\theta)$ be the channel area times the ensemble-averaged squared matrix element between subbands $i$ and $j$, with angle $\theta$ between the two wavevectors. Its unit is eV$^2$ nm$^2$. It is even in $\theta$, and $S_{ij}=S_{ji}$. An angular mean is $\langle X\rangle=\int_0^{2\pi}X\,d\theta/2\pi$.

The golden rule contains $\int d^2k'/(2\pi)^2\,\delta(E-E')$, which equals $g_j\int d\theta/2\pi$. Two sets of rates follow:

$$\Gamma_i=\frac{2\pi}{\hbar}\sum_j g_j\langle S_{ij}\rangle,\qquad B_{ij}=\frac{2\pi}{\hbar}g_j\langle S_{ij}\cos\theta\rangle .$$

$\Gamma_i$ is the total rate of leaving a state. $B_{ij}$ measures how much directional memory the scattering retains.

## Three shortcuts and their common fault

The simplest scheme sets $\tau_i=1/\Gamma_i$. It counts a deflection by one degree as a complete loss of momentum. A second scheme keeps the memory within a subband but treats every intersubband event as a loss, $1/\tau_i=\Gamma_i-B_{ii}$. A third weights every event by $1-\cos\theta$, so that $1/\tau_i=\Gamma_i-\sum_jB_{ij}$.

The third looks complete, but an electron arriving in another subband has a different speed and a different future. What it carries forward depends on $v_j\tau_j$, which is itself unknown. The transport equation shows how this enters.

Apply a weak field $F$ along $x$ and write

$$f=f_0(E)+eF\,h\,\frac{\partial f_0}{\partial E}.$$

Since $\hbar\dot k_x=-eF$, the drift term to first order is $-eFv_x\,\partial f_0/\partial E$. In the collision term, the transition rate $W$ is symmetric between two states, so the Pauli factors cancel:

$$W[f'(1-f)-f(1-f')]=W(f'-f).$$

Energy is conserved, so $\partial f_0/\partial E$ is the same for both states. Equating drift and collisions gives

$$-eFv_x\frac{\partial f_0}{\partial E}=eF\frac{\partial f_0}{\partial E}\sum W(h'-h)
\quad\Longrightarrow\quad \sum W(h-h')=v_x .$$

Each energy can therefore be treated separately.

The source is $v_i\cos\varphi$, where $\varphi$ is the direction of motion. Try $h_i=\lambda_i\cos\varphi$. After scattering through $\theta$ the direction is $\varphi+\theta$, and

$$\langle S_{ij}\cos(\varphi+\theta)\rangle=\cos\varphi\,\langle S_{ij}\cos\theta\rangle-\sin\varphi\,\langle S_{ij}\sin\theta\rangle .$$

The last mean vanishes because $S_{ij}$ is even. Every term is proportional to $\cos\varphi$, which cancels:

$$\boxed{\Gamma_i\lambda_i-\sum_jB_{ij}\lambda_j=v_i,\qquad \tau_i=\lambda_i/v_i.}$$

Division by $v_i$ gives the equivalent equations for the times,

$$\sum_j\left(\Gamma_i\delta_{ij}-B_{ij}\frac{v_j}{v_i}\right)\tau_j=1 .$$

The ratio is one of speeds, and it equals the ratio of wavevectors only when the masses agree. The second shortcut drops the terms $j\ne i$. The third replaces $v_j\tau_j/(v_i\tau_i)$ by one, which is correct for $j=i$ but not in general otherwise.

## When the inverse total rate is right

If $S_{ij}$ is independent of angle, then $\langle S_{ij}\cos\theta\rangle=S_{ij}\langle\cos\theta\rangle=0$. All $B_{ij}$ vanish, the matrix is diagonal, and

$$\tau_i=\frac1{\Gamma_i}.$$

Scattered electrons still enter each subband, but they arrive equally from all directions and carry no net current. Full isotropy is more than is needed: a term proportional to $\cos2\theta$ in $S_{ij}$ also leaves $B_{ij}=0$. Substituting $\lambda_j=v_j/\Gamma_j$ into the boxed equation gives the precise condition, $\sum_jB_{ij}v_j/\Gamma_j=0$ for every $i$.

Point defects give a concrete case. Let their volume density be $n_d$ and their potential $V_0\delta^3(\mathbf r-\mathbf r_d)$, uniformly distributed through a hard-wall well of width $L$. With $\psi_i=\sqrt{2/L}\sin(i\pi z/L)$,

$$\int_0^L\psi_i^2\psi_j^2dz=\frac1{L^2}\int_0^L\left(1-\cos\frac{2i\pi z}{L}\right)\left(1-\cos\frac{2j\pi z}{L}\right)dz=\frac{1+\delta_{ij}/2}{L}.$$

For two open subbands of equal mass, the sum over final subbands is $5/(2L)$ from either starting subband. Take $L=15$ nm, $n_d=10^{18}$ cm$^{-3}=10^{-3}$ nm$^{-3}$, $V_0=3$ eV nm$^3$ and mass $0.08\,m_0$, for which $g=0.1671$ eV$^{-1}$ nm$^{-2}$. With $2\pi/\hbar=9546$ eV$^{-1}$ ps$^{-1}$,

$$\Gamma=9546\times0.1671\times(10^{-3}\times3^2)\times\frac{2.5}{15}=2.39\ \text{ps}^{-1}.$$

Solving the coupled equations numerically with this $S_{ij}$ returns 0.418 ps for both subbands, which is $1/\Gamma$.

## Is the linear system safe to solve?

Multiply row $i$ by $g_i$. The matrix $A_{ij}=g_i(\Gamma_i\delta_{ij}-B_{ij})$ is symmetric, because $g_iB_{ij}$ contains $g_ig_jS_{ij}$. For unit vectors $\mathbf u,\mathbf u'$ separated by $\theta$,

$$|\lambda_i\mathbf u-\lambda_j\mathbf u'|^2=\lambda_i^2+\lambda_j^2-2\lambda_i\lambda_j\cos\theta .$$

Multiply by $(\pi/\hbar)g_ig_jS_{ij}$, average and sum. The two squares contribute equally and together give $\sum_ig_i\Gamma_i\lambda_i^2$; the cross term gives $-\sum_{ij}g_iB_{ij}\lambda_i\lambda_j$. Hence

$$\lambda^TA\lambda=\frac{\pi}{\hbar}\sum_{ij}g_ig_j\left\langle S_{ij}|\lambda_i\mathbf u-\lambda_j\mathbf u'|^2\right\rangle\ge0.$$

If each subband scatters within itself over a range of nonzero angles, this vanishes only for $\lambda=0$. The solution is then unique. The contribution of this energy to the conductivity is proportional to $\sum_ig_iv_i\lambda_i=\lambda^TA\lambda$, so it is positive.

The individual times need not be. Suppose first that all $B_{ij}$ with $i\ne j$ are nonnegative. The solution minimizes $\frac12\lambda^TA\lambda-\sum_ig_iv_i\lambda_i$. Replacing $\lambda_i$ by $|\lambda_i|$ cannot raise the first term, and it lowers the second part if any $\lambda_i$ was negative. So no $\lambda_i$ is negative. Then $(\Gamma_i-B_{ii})\lambda_i=v_i+\sum_{j\ne i}B_{ij}\lambda_j>0$, and every time is positive.

Backward intersubband scattering can break this. Take equal masses, $k_1=1$, $k_2=0.2$, $S_{11}=S_{22}=0.1$ and $S_{12}=q^4$, all in arbitrary units, with $q^2=1.04-0.4\cos\theta$. Then

$$\langle S_{12}\rangle=1.04^2+\tfrac12(0.4)^2=1.1616,\qquad \langle S_{12}\cos\theta\rangle=-1.04\times0.4=-0.416 .$$

Up to a common factor, $\Gamma_1=\Gamma_2=1.2616$ and $B_{12}=B_{21}=-0.416$. Solving the pair gives

$$\frac{\lambda_2}{\lambda_1}=\frac{0.2\times1.2616-0.416}{1.2616-0.2\times0.416}=-0.139,\qquad \frac{\tau_2}{\tau_1}=\frac{-0.139}{0.2}=-0.69 .$$

Fast electrons of subband 1 are thrown backward into slow subband 2 and outweigh its own response to the field. Thus $\tau_i$ is a response coefficient, not a lifetime.

## The scheme, and a threshold

At each energy the calculation has four steps:

1. List the open subbands and find $k_i$, $v_i$ and $g_i$.
2. Integrate $S_{ij}$ and $S_{ij}\cos\theta$ over angle, with $q^2=k_i^2+k_j^2-2k_ik_j\cos\theta$.
3. Solve the boxed equations for $\lambda_i$.
4. Divide by $v_i$.

Solving for $\lambda$ keeps the ratio $v_1/v_2$ out of the matrix. That ratio diverges when subband 2 has just opened, yet $\tau_2$ stays finite. For small $k_2$, $q\simeq k_1-k_2\cos\theta$, so for a smooth $S_{12}(q)$

$$\langle S_{12}\cos\theta\rangle\simeq\langle[S_{12}(k_1)-S_{12}'(k_1)k_2\cos\theta]\cos\theta\rangle=-\tfrac12k_2S_{12}'(k_1).$$

The factor $k_2$ cancels the one in $v_1/v_2$. At the same time $B_{22}\to0$, because $q\le2k_2$ and $S_{22}$ tends to a constant. For equal masses the limit is

$$\tau_2\to\frac{1-(\pi/\hbar)\,g\,k_1S_{12}'(k_1)\,\tau_1}{\Gamma_2}.$$

If $S_{12}$ falls with $q$, in-scattering lengthens $\tau_2$. In subband 1 the return term $B_{12}v_2/v_1$ vanishes, but the outward rate $(2\pi/\hbar)gS_{12}(k_1)$ appears at once at its full value, because a two-dimensional density of states starts with a step.

For the mobility, the current per width is $-e$ times the sum of $v_xf$ over all states per area, including both spins. With $\langle\cos^2\varphi\rangle=\frac12$ the conductivity is $e^2\sum_i\int g_iv_i^2\tau_i(-\partial f_0/\partial E)dE$. Using $v_i^2=2(E-E_i)/m$ for equal masses and dividing by $eN_s$, where $N_s$ is the electron density,

$$\mu=\frac{e}{mN_s}\sum_i\int_{E_i}^{\infty}2g(E-E_i)\,\tau_i(E)\left(-\frac{\partial f_0}{\partial E}\right)dE .$$

## A thin InP channel at 77 K

The example is a 15 nm InP layer between Al$_2$O$_3$ insulators, with rough mass $0.08\,m_0$ and relative permittivity 12.5. It holds $N_s=3\times10^{12}$ cm$^{-2}$ electrons. One face carries $N_c=10^{12}$ cm$^{-2}$ randomly placed single charges.

The hard-wall energies $E_i=\hbar^2\pi^2i^2/(2mL^2)$ are 20.9 and 83.6 meV. Fermi filling at $k_BT=6.64$ meV puts the chemical potential at 96.7 meV, with $2.53\times10^{12}$ and $0.47\times10^{12}$ cm$^{-2}$ in the two subbands.

With $\epsilon$ the absolute permittivity, the scattering strength is

$$S_{ij}=N_c\left[\frac{e^2}{2\epsilon q}\frac{F_{ij}(q)}{\varepsilon_{ij}(q)}\right]^2,\qquad F_{ij}=\int_0^L\psi_i\psi_je^{-qz}dz .$$

Within a subband, $\varepsilon_{ii}=1+q_sG(q)/q$. Here $G=\iint\psi_1^2(z)\psi_1^2(z')e^{-q|z-z'|}dz\,dz'$ and $q_s=(e^2/2\epsilon)\sum_i2gf_0(E_i)=0.454$ nm$^{-1}$. This is long-wavelength screening, with the lowest subband's form factor used for both, a simplification that affects $\tau_2$ more than $\tau_1$. The product $\psi_1\psi_2$ is odd about the mid-plane, so the even density changes $\psi_i^2$ cannot screen it; $\varepsilon_{12}=1$ is used.

At the chemical potential, Gauss–Legendre integration over angle gives:

| Quantity | Subband 1 | Subband 2 |
|---|---:|---:|
| $v_i$ (nm/ps) | 577.3 | 240.2 |
| $\Gamma_i$ (ps$^{-1}$) | 3.058 | 7.325 |
| $B_{ii}$ (ps$^{-1}$) | 2.301 | 4.757 |

and $B_{12}=B_{21}=0.468$ ps$^{-1}$. The equations are

$$0.757\lambda_1-0.468\lambda_2=577.3,\qquad -0.468\lambda_1+2.568\lambda_2=240.2 .$$

Their determinant is $0.757\times2.568-0.468^2=1.725$ ps$^{-2}$, so

$$\lambda_1=\frac{2.568\times577.3+0.468\times240.2}{1.725}\simeq925\ \text{nm},$$

$$\lambda_2=\frac{0.468\times577.3+0.757\times240.2}{1.725}\simeq262\ \text{nm}.$$

Division by the speeds gives $\tau_1=1.60$ ps and $\tau_2=1.09$ ps. The shortcuts, with the same rates, give:

| Scheme | $\tau_1$ (ps) | $\tau_2$ (ps) | 77 K mobility (cm$^2$/Vs) |
|---|---:|---:|---:|
| Coupled equations | 1.60 | 1.09 | 49,000 |
| $1/\Gamma_i$ | 0.33 | 0.14 | 6,700 |
| No intersubband in-scattering | 1.32 | 0.39 | 36,000 |
| $1-\cos\theta$ everywhere | 3.46 | 0.48 | 81,000 |

The third shortcut errs in opposite directions. Subband 1 should be credited with $B_{12}\lambda_2/\lambda_1=0.13$ ps$^{-1}$ but receives 0.47; subband 2 should receive $B_{21}\lambda_1/\lambda_2=1.65$ ps$^{-1}$ but also gets 0.47.

The coupled mobility is 4.9 m$^2$/Vs. It exceeds what the times at the chemical potential suggest: their density-weighted mean, 1.52 ps, corresponds to $e\tau/m\simeq33{,}000$ cm$^2$/Vs. Much of the difference comes from energies below $E_2$. Just below that threshold $\tau_1=8.3$ ps; just above it $\tau_1=1.5$ ps and $\tau_2=0.065$ ps. The energies below $E_2$ carry a fraction $1-f_0(E_2)=0.12$ of the thermal weight. With $2g(E_2-E_1)=2.09\times10^{12}$ cm$^{-2}$, their contribution to the mean is bounded by $0.12\times(2.09/3)\times8.3\simeq0.7$ ps; it is smaller than this because both $E-E_1$ and $\tau_1$ decrease below the threshold. The rest of the difference comes from the variation of the times with energy above $E_2$.

This sharp threshold is also a weak point of the model. There $\Gamma_2$ is the sum of the intersubband rate, $1/1.51-1/8.29=0.54$ ps$^{-1}$, and the intrasubband rate $(2\pi/\hbar)gN_c(e^2/2\epsilon q_s)^2\simeq40$ ps$^{-1}$. The broadening $\hbar\Gamma_2\simeq27$ meV exceeds the 13 meV between $E_2$ and the chemical potential. A real threshold would be smeared, and the golden rule with sharp subbands cannot say by how much the mobility changes.

The Born approximation is also only marginal for these charges, since $\pi g\,e^2/(2\epsilon q_s)\simeq0.8$. Summing repeated scattering from one centre, with the same screened amplitudes and two subbands, makes the result depend on the sign of the charge. The mobility becomes about 57,000 cm$^2$/Vs for repulsive and 47,000 cm$^2$/Vs for attractive centres. At 1 meV below the threshold, $\tau_1$ becomes 11.6 or 4.5 ps instead of 8.1 ps.

## What a real channel would change

Material values here are rough. Each recalculation below holds the electron density fixed, and all but the first also hold the charge density fixed. An interface charge near $10^{12}$ cm$^{-2}$ is a plausible scale, but both faces of a real film can carry charge. Equal, uncorrelated charge on the second doubles every $S_{ij}$ by mirror symmetry and halves the mobility to about 25,000 cm$^2$/Vs. Other changes to the electrostatics are:

- **Band bending.** The first-order Hartree energy, with equal potentials at the faces, lowers $E_2-E_1$ by 19 meV. With this shift alone, the mobility becomes 40,000 cm$^2$/Vs. This omits the change in the wavefunctions, which matters as much: a self-consistent Hartree solution with the same boundary conditions lowers the gap by 16 meV and, with the same screening scheme, gives 32,000 cm$^2$/Vs. With a single gate the well is asymmetric, and the parity argument for $\varepsilon_{12}=1$ no longer applies.
- **Dielectric mismatch.** Using 10.75 everywhere, the mean of 12.5 and a rough 9 for the oxide, gives 40,000 cm$^2$/Vs; the electrostatics of a slab between two thick oxides, with image terms in both $F_{ij}$ and $G$, gives 37,000 cm$^2$/Vs.
- **Intersubband polarization.** The odd density response gives $\varepsilon_{12}=1+\frac{2(n_1-n_2)}{E_2-E_1}\frac{e^2}{2\epsilon q}G_{12}$, where $n_i$ are the subband densities and $G_{12}$ is $G$ with both densities replaced by $\psi_1\psi_2$. It is 1.33 at $q=k_1-k_2$. It falls to 1.13 at $q=k_1+k_2$. With this $q$-dependence the mobility rises to 60,000 cm$^2$/Vs; the constant 1.33 would give 63,000 cm$^2$/Vs.

Missing scattering matters as well. For a deformation potential $D=7$ eV, mass density $\rho=4800$ kg/m$^3$ and sound speed $s=5100$ m/s, acoustic phonons add $(2\pi/\hbar)g\,[D^2k_BT/(\rho s^2)]\,5/(2L)=0.11$ ps$^{-1}$. Roughness of height $\Delta=0.3$ nm and correlation length $\Lambda=2$ nm on both faces has the small-$q$ scale $(4\pi/\hbar)g\pi\Delta^2\Lambda^2\,4E_i(E_1+E_2)/L^2$, or 0.14 and 0.56 ps$^{-1}$ in the two subbands. Against $1/\tau_1=0.62$ and $1/\tau_2=0.92$ ps$^{-1}$ these are not negligible. Just below threshold only subband 1 is open, so $5/(2L)$ becomes $3/(2L)$ and $E_1+E_2$ becomes $E_1$. The phonon and roughness rates are then about 0.07 and 0.03 ps$^{-1}$, against $1/8.3=0.12$ ps$^{-1}$, and would shorten the 8.3 ps to roughly 5 ps.

Polar-optical phonons set the temperature limit. For phonon energy $\hbar\omega=43$ meV and Fröhlich coupling $\alpha=0.12$, the rough scale of the rate at which a perturbed occupation at the chemical potential relaxes is $2\alpha\omega[(n+f_+)+(n+1-f_-)]$, from linearizing the absorption and emission terms with their Pauli factors. It is 0.10 ps$^{-1}$ at 77 K, comparable to the acoustic rate, but 12 ps$^{-1}$ at 300 K. Here $n$ is the phonon occupation and $f_\pm$ the electron occupation at $\hbar\omega$ above and below the chemical potential. At room temperature this inelastic process dominates. It couples different energies, so the equations above no longer close at one energy. The 77 K result is a Coulomb-limited model value and should not be carried over to a room-temperature transistor.
